**Core-level shifts and relaxation in Na and Na⁺**

The program solves a spherical, spin-averaged LDA atom and decomposes the core binding energy as $B=-\varepsilon_c+S-R$. Here $\varepsilon_c$ is the core eigenvalue, $S$ the curvature term of frozen-orbital removal, and $R$ the relaxation energy. It asserts that total-energy differences agree with integrals of eigenvalues over occupation, and that the frozen-orbital removal energy equals $-\varepsilon_c+S$. Further assertions cover hydrogenic limits, a larger grid, the half-hole error estimate, the effect of core readjustment on the eigenvalue shift, and the equivalent-core estimate. The total-energy shifts from Na to Na⁺ are 0.348 Ha for 1s and 0.337 Ha for 2p. Relaxation contributes 0.063 and 0.052 Ha, or 18% and 15% of these shifts. The output also shows that the 3s energy gain exceeds this contribution around an unrelaxed core but comes within 5% of it around the holed-ion core, so core and valence relaxation are not additive.

## Numerical check

```python
"""Core-level shifts between Na and Na+ in a spherical, spin-averaged LDA atom.

Result under test, for core level c with eigenvalue eps:
  B = E(one c electron removed) - E = -eps + S - R
  S = frozen-orbital self-interaction and xc curvature term
  R = relaxation energy = F - B, where F is the frozen-orbital removal energy
The shift is B(Na+) - B(Na). The half-hole estimate is -eps at occupation f-1/2.
Hartree atomic units are used. Orbitals are ordered 1s, 2s, 2p, 3s.
Orbital vectors g hold u(r)*sqrt(radial weight), so g**2 is charge per node.
"""
import numpy as np
from scipy.linalg import eigh, null_space
from scipy.special import roots_jacobi, eval_legendre
from scipy.constants import physical_constants
from pyscf.dft import libxc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
SHELLS = [(0, 0), (1, 0), (0, 1), (2, 0)]   # (index within l, l)


class RadialAtom:
    """Radial Kohn-Sham solver on mapped Legendre-Lobatto nodes."""

    def __init__(self, order=80, rmax=35.0, scale=1.0):
        x = np.concatenate(([-1.0], roots_jacobi(order - 1, 1, 1)[0], [1.0]))
        p = eval_legendre(order, x)
        w = 2.0 / (order * (order + 1) * p**2)
        gap = x[:, None] - x[None, :]
        np.fill_diagonal(gap, 1.0)
        d = p[:, None] / p[None, :] / gap
        np.fill_diagonal(d, 0.0)
        d[0, 0] = -order * (order + 1) / 4
        d[-1, -1] = order * (order + 1) / 4
        a = 2 * scale / rmax
        r = scale * (1 + x) / (1 - x + a)
        dr = scale * (2 + a) / (1 - x + a)**2
        stiff = d.T @ ((w / dr)[:, None] * d)
        self.r = r[1:-1]
        self.weight = (w * dr)[1:-1]
        root = np.sqrt(self.weight)
        self.kinetic = 0.5 * stiff[1:-1, 1:-1] / np.outer(root, root)
        self.poisson = np.linalg.inv(stiff[1:-1, 1:-1])
        self.edge = stiff[1:-1, -1]

    def one_body(self, z, l):
        return self.kinetic + np.diag(l * (l + 1) / (2 * self.r**2) - z / self.r)

    def hartree(self, q):
        return self.poisson @ (q / self.r - self.edge * q.sum()) / self.r

    def xc(self, q):
        density = q / self.weight / (4 * np.pi * self.r**2)
        exc, vxc = libxc.eval_xc("LDA,VWN", density, spin=0)[:2]
        return np.ravel(exc), np.ravel(vxc[0])

    def energy(self, z, orbitals, occ):
        q = occ @ orbitals**2
        one = sum(f * (g @ self.one_body(z, l) @ g)
                  for f, g, (_, l) in zip(occ, orbitals, SHELLS))
        return one + 0.5 * q @ self.hartree(q) + q @ self.xc(q)[0]

    def solve(self, z, occ, start=None, frozen=None):
        """Self-consistency; with frozen orbitals given, only 3s is relaxed."""
        occ = np.array(occ, float)
        h = [self.one_body(z, l) for l in (0, 1)]
        if start is None:
            v = (occ.sum() - 1) / self.r * (1 - np.exp(-2 * self.r))
        else:
            v = start.copy()
        if frozen is not None:
            free = null_space(frozen[:2])
        for _ in range(400):
            if frozen is None:
                sol = [eigh(h[l] + np.diag(v)) for l in (0, 1)]
                eps = np.array([sol[l][0][i] for i, l in SHELLS])
                orbitals = np.array([sol[l][1][:, i] for i, l in SHELLS])
            else:
                e, c = eigh(free.T @ (h[0] + np.diag(v)) @ free)
                orbitals = frozen.copy()
                orbitals[3] = free @ c[:, 0]
                eps = np.array([np.nan, np.nan, np.nan, e[0]])
            q = occ @ orbitals**2
            new = self.hartree(q) + self.xc(q)[1]
            error = q @ np.abs(new - v)
            if error < 1e-8:
                break
            v = v + 0.5 * (new - v)
        assert error < 1e-8, "self-consistency not reached"
        return dict(E=self.energy(z, orbitals, occ), eps=eps,
                    orb=orbitals, occ=occ, q=q, v=v)


atom = RadialAtom()

# Solver against analytic hydrogenic results
levels_s = eigh(atom.one_body(11, 0))
levels_p = eigh(atom.one_body(11, 1), eigvals_only=True)
assert np.allclose(levels_s[0][:3], [-60.5, -60.5 / 4, -60.5 / 9], atol=1e-6)
assert abs(levels_p[0] + 60.5 / 4) < 1e-6
q_1s = levels_s[1][:, 0]**2
assert abs(q_1s @ atom.hartree(q_1s) - 5 * 11 / 8) < 1e-6

systems = {"Na": atom.solve(11, [2, 2, 6, 1]),
           "Na+": atom.solve(11, [2, 2, 6, 0])}
nodes, gauss_w = np.polynomial.legendre.leggauss(3)
nodes, gauss_w = (nodes + 1) / 2, gauss_w / 2
core_levels = {"1s": 0, "2p": 2}
data = {}

for level, c in core_levels.items():
    for name, ground in systems.items():
        removed = np.eye(4)[c]
        g2 = ground["orb"][c]**2
        hole_occ = ground["occ"] - removed
        path = [atom.solve(11, ground["occ"] - t * removed, ground["v"])
                for t in nodes]
        hole = atom.solve(11, hole_occ, ground["v"])
        binding = hole["E"] - ground["E"]
        eps0, half, eps1 = ground["eps"][c], path[1]["eps"][c], hole["eps"][c]
        # Energy difference against the occupation integral of eigenvalues
        integral = -sum(w * s["eps"][c] for w, s in zip(gauss_w, path))
        assert abs(integral - binding) < 5e-5
        # Frozen removal from the functional against its separated form
        frozen_energy = atom.energy(11, ground["orb"], hole_occ)
        frozen = frozen_energy - ground["E"]
        q_hole = hole_occ @ ground["orb"]**2
        exc, vxc = atom.xc(ground["q"])
        coulomb = 0.5 * g2 @ atom.hartree(g2)
        xc_part = q_hole @ atom.xc(q_hole)[0] - ground["q"] @ exc + vxc @ g2
        curvature = coulomb + xc_part
        assert abs(frozen - (-eps0 + curvature)) < 1e-6
        relaxation = frozen - binding
        assert relaxation > 0
        # Midpoint error against its second-difference estimate
        estimate = -(eps0 - 2 * half + eps1) / 6
        midpoint_error = binding + half
        assert abs(midpoint_error - estimate) < 0.2 * abs(midpoint_error) + 1e-3
        assert abs(midpoint_error) < 0.1 * abs(binding + eps0)
        data[level, name] = dict(initial=-eps0, half=-half, total=binding,
                                 frozen=frozen, S=curvature, R=relaxation,
                                 coulomb=coulomb, xc=xc_part,
                                 error=midpoint_error, estimate=estimate,
                                 E_hole=hole["E"], E_frozen=frozen_energy,
                                 hole_orb=hole["orb"])

# Independent larger grid and box
fine = RadialAtom(order=100, rmax=45.0)
fine_ground = fine.solve(11, [2, 2, 6, 1])
fine_hole = fine.solve(11, [1, 2, 6, 1], fine_ground["v"])
grid_change = fine_hole["E"] - fine_ground["E"] - data["1s", "Na"]["total"]
assert abs(grid_change) < 1e-5

# Equivalent-core estimate from separate Mg+ and Mg2+ calculations
ionization_na = systems["Na+"]["E"] - systems["Na"]["E"]
ionization_mg = (atom.solve(12, [2, 2, 6, 0])["E"]
                 - atom.solve(12, [2, 2, 6, 1])["E"])
equivalent = ionization_mg - ionization_na

print("Model: spherical spin-averaged LDA (VWN), nonrelativistic")
for name, state in systems.items():
    print(f"{name} total energy: {state['E']:.5f} Ha")
print(f"Grid change in Na 1s binding: {grid_change:.1e} Ha")
print(f"Na 3s ionization energy: {ionization_na:.5f} Ha")
print(f"Mg+ 3s ionization energy: {ionization_mg:.5f} Ha")
print(f"Equivalent-core shift: {equivalent:.5f} Ha")
labels = {"initial": "initial state -eps", "half": "half-hole",
          "total": "total-energy difference", "frozen": "frozen removal F",
          "S": "curvature term S", "R": "relaxation R",
          "coulomb": "Coulomb part of S", "xc": "xc part of S",
          "error": "half-hole error B-B_half",
          "estimate": "half-hole error estimate"}
neutral = systems["Na"]
for level, c in core_levels.items():
    na, ion = data[level, "Na"], data[level, "Na+"]
    shift = {k: ion[k] - na[k] for k in labels}
    relax_part = -shift["R"]
    hole_occ = neutral["occ"] - np.eye(4)[c]

    # Relax only 3s, with the core of the unholed neutral atom frozen
    valence = atom.solve(11, hole_occ, neutral["v"], frozen=neutral["orb"])
    gain_unrelaxed = na["E_frozen"] - valence["E"]

    # Relax only 3s, with the core taken from the holed ion
    ion_core = ion["hole_orb"]
    fixed = atom.solve(11, hole_occ, neutral["v"], frozen=ion_core)
    core_response = fixed["E"] - na["E_hole"]
    trial = ion_core.copy()
    old_3s = neutral["orb"][3]
    new_3s = old_3s - ion_core[:2].T @ (ion_core[:2] @ old_3s)
    trial[3] = new_3s / np.linalg.norm(new_3s)
    gain_relaxed = atom.energy(11, trial, hole_occ) - fixed["E"]

    # Potential change in the core orbital: 3s removed from a fixed core,
    # then the readjustment of the core density in the ion
    g2, q3s = neutral["orb"][c]**2, neutral["orb"][3]**2
    core_q = neutral["occ"][:3] @ neutral["orb"][:3]**2
    core_vxc = atom.xc(core_q)[1]
    shift_h = g2 @ atom.hartree(q3s)
    shift_xc = g2 @ (atom.xc(neutral["q"])[1] - core_vxc)
    fixed_core = shift_h + shift_xc
    readjust = g2 @ (atom.hartree(core_q) + core_vxc - systems["Na+"]["v"])
    corrected = fixed_core + readjust
    excess = 100 * (fixed_core / shift["initial"] - 1)

    print(f"{level} level, columns Na | Na+ | shift, all in Ha")
    for key, label in labels.items():
        print(f"  {label}: {na[key]:.5f} | {ion[key]:.5f} | {shift[key]:.5f}")
    print(f"  relaxation part of shift: {relax_part:.5f} Ha")
    print(f"  relaxation share of shift: "
          f"{100 * relax_part / shift['total']:.1f} %")
    print(f"  3s gain, unrelaxed core: {gain_unrelaxed:.5f} Ha")
    print(f"  that gain / relaxation part: {gain_unrelaxed / relax_part:.3f}")
    print(f"  3s gain, holed-ion core: {gain_relaxed:.5f} Ha")
    print(f"  cost of freezing holed-ion core: {core_response:.6f} Ha")
    print(f"  fixed-core shift, Coulomb: {shift_h:.5f} Ha")
    print(f"  fixed-core shift, xc: {shift_xc:.5f} Ha")
    print(f"  fixed-core shift, sum: {fixed_core:.5f} Ha")
    print(f"  its error against initial-state shift: {excess:.1f} %")
    print(f"  core readjustment: {readjust:.5f} Ha")
    print(f"  corrected fixed-core shift: {corrected:.5f} Ha")
    print(f"  shifts initial | half | total: "
          f"{shift['initial'] * HARTREE_EV:.3f} | "
          f"{shift['half'] * HARTREE_EV:.3f} | "
          f"{shift['total'] * HARTREE_EV:.3f} eV")
    print(f"  relaxation part: {relax_part * HARTREE_EV:.3f} eV")

    assert relax_part > 0
    assert abs(shift["S"]) < 0.2 * relax_part
    assert (abs(shift["half"] - shift["total"])
            < 0.2 * abs(shift["initial"] - shift["total"]))
    assert abs(equivalent - shift["total"]) < 0.1 * shift["total"]
    assert na["E_hole"] < valence["E"] < na["E_frozen"]
    assert gain_relaxed > 0
    # The holed core hardly responds to the presence of the 3s electron
    assert -1e-7 < core_response < 0.1 * relax_part
    # First-order potential change against the self-consistent eigenvalues
    assert abs(corrected - shift["initial"]) < 0.01 * shift["initial"]

print("all good")
```

It prints:

```
Model: spherical spin-averaged LDA (VWN), nonrelativistic
Na total energy: -161.44006 Ha
Na+ total energy: -161.25034 Ha
Grid change in Na 1s binding: 3.6e-13 Ha
Na 3s ionization energy: 0.18972 Ha
Mg+ 3s ionization energy: 0.55189 Ha
Equivalent-core shift: 0.36217 Ha
1s level, columns Na | Na+ | shift, all in Ha
  initial state -eps: 37.71998 | 38.00500 | 0.28503
  half-hole: 39.75848 | 40.10740 | 0.34891
  total-energy difference: 39.76434 | 40.11197 | 0.34763
  frozen removal F: 40.66777 | 40.95276 | 0.28499
  curvature term S: 2.94779 | 2.94775 | -0.00004
  relaxation R: 0.90342 | 0.84078 | -0.06264
  Coulomb part of S: 3.27209 | 3.27214 | 0.00005
  xc part of S: -0.32430 | -0.32439 | -0.00009
  half-hole error B-B_half: 0.00586 | 0.00458 | -0.00128
  half-hole error estimate: 0.00576 | 0.00445 | -0.00132
  relaxation part of shift: 0.06264 Ha
  relaxation share of shift: 18.0 %
  3s gain, unrelaxed core: 0.12500 Ha
  that gain / relaxation part: 1.996
  3s gain, holed-ion core: 0.05980 Ha
  cost of freezing holed-ion core: 0.001067 Ha
  fixed-core shift, Coulomb: 0.31552 Ha
  fixed-core shift, xc: -0.00088 Ha
  fixed-core shift, sum: 0.31465 Ha
  its error against initial-state shift: 10.4 %
  core readjustment: -0.02962 Ha
  corrected fixed-core shift: 0.28503 Ha
  shifts initial | half | total: 7.756 | 9.494 | 9.459 eV
  relaxation part: 1.705 eV
2p level, columns Na | Na+ | shift, all in Ha
  initial state -eps: 1.06064 | 1.34336 | 0.28273
  half-hole: 1.43588 | 1.77427 | 0.33839
  total-energy difference: 1.44272 | 1.77953 | 0.33681
  frozen removal F: 1.61623 | 1.90121 | 0.28498
  curvature term S: 0.55559 | 0.55785 | 0.00226
  relaxation R: 0.17351 | 0.12169 | -0.05182
  Coulomb part of S: 0.57701 | 0.57946 | 0.00245
  xc part of S: -0.02141 | -0.02161 | -0.00019
  half-hole error B-B_half: 0.00684 | 0.00526 | -0.00158
  half-hole error estimate: 0.00688 | 0.00526 | -0.00162
  relaxation part of shift: 0.05182 Ha
  relaxation share of shift: 15.4 %
  3s gain, unrelaxed core: 0.06930 Ha
  that gain / relaxation part: 1.337
  3s gain, holed-ion core: 0.05076 Ha
  cost of freezing holed-ion core: 0.001183 Ha
  fixed-core shift, Coulomb: 0.30037 Ha
  fixed-core shift, xc: -0.00256 Ha
  fixed-core shift, sum: 0.29781 Ha
  its error against initial-state shift: 5.3 %
  core readjustment: -0.01516 Ha
  corrected fixed-core shift: 0.28265 Ha
  shifts initial | half | total: 7.693 | 9.208 | 9.165 eV
  relaxation part: 1.410 eV
all good
```
